# Optimal Linear Mixing and the Contraction Factor of Self-Consistent Iterations: test program

```python
"""
Linear mixing n_new = n + alpha*(F(n) - n) of a self-consistent density.
Result under test: with eps = 1 - chi K (dielectric operator) having extreme
eigenvalues lam_min, lam_max on neutral density errors, the best worst-case
mixing parameter is alpha = 2/(lam_min + lam_max), and the error then shrinks
per step by (kappa - 1)/(kappa + 1), kappa = lam_max/lam_min.
F   : output density of the model for a given input density
K   : electron repulsion matrix (eV), positive definite
chi : density response to a potential at fixed electron number (1/eV)
Errors e are measured in the norm sqrt(e^T K e).
Model: open tight-binding chain, spin-degenerate, Fermi occupations.
"""
import numpy as np
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

sites = 12
electrons = 12
hopping = 1.0        # eV
repulsion = 4.0      # eV, on-site value of the softened Coulomb law
thermal = 0.2        # eV, k_B T
impurity_site = 3    # counted from 1
impurity_level = -1.0  # eV

index = np.arange(sites)
distance = index[:, None] - index[None, :]
K = repulsion / np.sqrt(1.0 + distance**2)
external = np.zeros(sites)
external[impurity_site - 1] = impurity_level
kinetic = -hopping * (np.abs(distance) == 1).astype(float)
background = np.full(sites, electrons / sites)


def solve_levels(density):
    potential = external + K @ (density - background)
    energy, orbital = np.linalg.eigh(kinetic + np.diag(potential))

    def excess(mu):
        return 2 * expit((mu - energy) / thermal).sum() - electrons

    mu = brentq(excess, energy[0] - 10, energy[-1] + 10,
                xtol=1e-14, rtol=1e-14)
    return energy, orbital, expit((mu - energy) / thermal)


def F(density):
    _, orbital, occupation = solve_levels(density)
    return 2 * (orbital**2) @ occupation


def k_norm(error):
    return np.sqrt(error @ K @ error)


# Self-consistent density by cautious mixing
fixed = background.copy()
for _ in range(3000):
    residual = F(fixed) - fixed
    if np.abs(residual).max() < 1e-13:
        break
    fixed = fixed + 0.1 * residual
final_residual = np.abs(F(fixed) - fixed).max()
assert final_residual < 1e-12

# Response from the sum over states, including the chemical potential shift
energy, orbital, occ = solve_levels(fixed)
quotient = np.empty((sites, sites))
for a in range(sites):
    for b in range(sites):
        if a == b:
            quotient[a, b] = -occ[a] * (1 - occ[a]) / thermal
        else:
            quotient[a, b] = (occ[a] - occ[b]) / (energy[a] - energy[b])
chi_mu = 2 * np.einsum('ab,ia,ib,ja,jb->ij', quotient, orbital, orbital,
                       orbital, orbital, optimize=True)
M = -chi_mu
column = M.sum(axis=1)
chi = -(M - np.outer(column, column) / column.sum())

k_eigenvalues = np.linalg.eigvalsh(K)
chi_eigenvalues = np.linalg.eigvalsh(-chi)
assert k_eigenvalues[0] > 0
assert chi_eigenvalues[0] > -1e-12
assert np.abs(chi.sum(axis=0)).max() < 1e-12

# Derivative of the actual map by central differences
step = 1e-5
jacobian = np.empty((sites, sites))
for j in range(sites):
    shift = np.zeros(sites)
    shift[j] = step
    jacobian[:, j] = (F(fixed + shift) - F(fixed - shift)) / (2 * step)
jacobian_error = np.abs(jacobian - chi @ K).max()
assert jacobian_error < 1e-6

# Spectrum on neutral errors from the symmetric generalized problem
Q = null_space(np.ones((1, sites)))
eps = np.eye(sites) - chi @ K
lam, vectors = eigh(Q.T @ (K - K @ chi @ K) @ Q, Q.T @ K @ Q)
modes = Q @ vectors
lam_min, lam_max = lam[0], lam[-1]
eps_numeric = Q.T @ (np.eye(sites) - jacobian) @ Q
lam_numeric = np.linalg.eigvals(eps_numeric)
assert np.abs(lam_numeric.imag).max() < 1e-5
assert np.allclose(np.sort(lam_numeric.real), lam, atol=1e-5)
assert lam_min >= 1 - 1e-12

kappa = lam_max / lam_min
alpha_opt = 2 / (lam_min + lam_max)
rate_opt = (kappa - 1) / (kappa + 1)
alpha_limit = 2 / lam_max

# Numerical optimum of the spectral radius, from the differenced map
search = minimize_scalar(lambda a: np.abs(1 - a * lam_numeric).max(),
                         bounds=(0.0, 1.0), method='bounded',
                         options={'xatol': 1e-10, 'maxiter': 500})
assert abs(search.x - alpha_opt) < 1e-5
assert abs(search.fun - rate_opt) < 1e-5

# Safe choice from an upper bound on the largest eigenvalue
upper = 1 + k_eigenvalues[-1] * chi_eigenvalues[-1]
alpha_safe = 2 / (1 + upper)
rate_safe_bound = (upper - 1) / (upper + 1)
assert upper >= lam_max

# Nonlinear iterations started from both extreme modes in equal amounts
worst = (modes[:, 0] + modes[:, -1]) / np.sqrt(2)


def measured_factor(alpha, size, steps):
    density = fixed + size * worst
    for _ in range(steps):
        before = k_norm(density - fixed)
        density = density + alpha * (F(density) - density)
    return k_norm(density - fixed) / before


def predicted_factor(alpha):
    return max(abs(1 - alpha * lam_min), abs(1 - alpha * lam_max))


cases = [("half optimal", 0.5 * alpha_opt, 1e-4, 16),
         ("safe choice", alpha_safe, 1e-4, 16),
         ("optimal", alpha_opt, 1e-4, 16),
         ("1.1 x optimal", 1.1 * alpha_opt, 1e-4, 16),
         ("1.05 x limit", 1.05 * alpha_limit, 1e-6, 16),
         ("no damping", 1.0, 1e-7, 3)]
table = []
for name, alpha, size, steps in cases:
    measured = measured_factor(alpha, size, steps)
    predicted = predicted_factor(alpha)
    assert abs(measured - predicted) < 1e-3 * max(1, predicted), name
    table.append((name, alpha, predicted, measured))
assert table[1][3] <= rate_safe_bound + 1e-3
assert table[4][3] > 1


def steps_needed(alpha, start, reduction=1e-6):
    density = start.copy()
    target = reduction * k_norm(density - fixed)
    for count in range(1, 3000):
        density = density + alpha * (F(density) - density)
        if k_norm(density - fixed) <= target:
            return count
    raise AssertionError("no convergence")


exact_steps = np.log(1e6) / -np.log(rate_opt)
simple_bound = 0.5 * kappa * np.log(1e6)
assert exact_steps <= simple_bound
worst_steps = steps_needed(alpha_opt, fixed + 1e-3 * worst)
assert abs(worst_steps - np.ceil(exact_steps)) <= 1
uniform_opt = steps_needed(alpha_opt, background)
uniform_half = steps_needed(0.5 * alpha_opt, background)
uniform_safe = steps_needed(alpha_safe, background)
assert uniform_opt < uniform_half

# Euclidean norm and singular values, for contrast
euclidean_factor = np.linalg.norm(Q.T @ (np.eye(sites) - alpha_opt * eps) @ Q,
                                  2)
singular_ratio = np.linalg.cond(Q.T @ eps @ Q)
assert euclidean_factor >= rate_opt - 1e-12

print(f"sites {sites}, electrons {electrons}")
print(f"hopping {hopping:.1f} eV, on-site repulsion {repulsion:.1f} eV")
print(f"k_B T {thermal:.1f} eV")
print(f"impurity: site {impurity_site}, level {impurity_level:.1f} eV")
print("self-consistent electrons per site:")
print("  " + " ".join(f"{x:.4f}" for x in fixed[:6]))
print("  " + " ".join(f"{x:.4f}" for x in fixed[6:]))
print(f"largest residual at fixed point {final_residual:.1e} electrons")
print(f"largest |finite difference - chi K| {jacobian_error:.1e}")
print(f"K eigenvalues: min {k_eigenvalues[0]:.4f} eV, "
      f"max {k_eigenvalues[-1]:.4f} eV")
print(f"largest eigenvalue of -chi {chi_eigenvalues[-1]:.4f} 1/eV")
print("eigenvalues of eps on neutral errors (dimensionless):")
print("  " + " ".join(f"{x:.4f}" for x in lam[:6]))
print("  " + " ".join(f"{x:.4f}" for x in lam[6:]))
print(f"lambda_min {lam_min:.5f}, lambda_max {lam_max:.5f}")
print(f"kappa = lambda_max/lambda_min {kappa:.5f}")
print(f"optimal alpha, formula {alpha_opt:.5f}")
print(f"optimal alpha, numerical search {search.x:.5f}")
print(f"best factor, formula {rate_opt:.5f}")
print(f"best factor, numerical search {search.fun:.5f}")
print(f"stability limit 2/lambda_max {alpha_limit:.5f}")
print(f"upper bound Lambda on lambda_max {upper:.4f}")
print(f"factor guaranteed by safe choice {rate_safe_bound:.5f}")
print("case: alpha, predicted factor, measured factor")
for name, alpha, predicted, measured in table:
    print(f"  {name}: {alpha:.5f}, {predicted:.5f}, {measured:.5f}")
print("steps to reduce the error by 1e6:")
print(f"  ln(1e6)/(-ln r) {exact_steps:.2f}")
print(f"  (kappa/2) ln(1e6) {simple_bound:.2f}")
print(f"  counted, two extreme modes, optimal alpha {worst_steps}")
print(f"  counted, uniform start, optimal alpha {uniform_opt}")
print(f"  counted, uniform start, half optimal {uniform_half}")
print(f"  counted, uniform start, safe choice {uniform_safe}")
print(f"largest one-step factor, Euclidean norm {euclidean_factor:.5f}")
print(f"singular-value ratio of eps {singular_ratio:.5f}")
print("OK")
```

Output:

```
sites 12, electrons 12
hopping 1.0 eV, on-site repulsion 4.0 eV
k_B T 0.2 eV
impurity: site 3, level -1.0 eV
self-consistent electrons per site:
  1.0063 0.9041 1.2711 0.8660 1.0183 0.9739
  1.0007 0.9881 0.9975 0.9899 0.9985 0.9858
largest residual at fixed point 9.9e-14 electrons
largest |finite difference - chi K| 3.8e-10
K eigenvalues: min 0.4938 eV, max 18.4165 eV
largest eigenvalue of -chi 1.0670 1/eV
eigenvalues of eps on neutral errors (dimensionless):
  1.3586 1.3712 1.4317 1.4385 1.5314 1.7385
  1.9691 2.2676 2.7001 3.4033 4.4212
lambda_min 1.35857, lambda_max 4.42124
kappa = lambda_max/lambda_min 3.25434
optimal alpha, formula 0.34603
optimal alpha, numerical search 0.34603
best factor, formula 0.52989
best factor, numerical search 0.52989
stability limit 2/lambda_max 0.45236
upper bound Lambda on lambda_max 20.6510
factor guaranteed by safe choice 0.90763
case: alpha, predicted factor, measured factor
  half optimal: 0.17302, 0.76495, 0.76495
  safe choice: 0.09237, 0.87450, 0.87450
  optimal: 0.34603, 0.52989, 0.52989
  1.1 x optimal: 0.38064, 0.68288, 0.68288
  1.05 x limit: 0.47498, 1.10000, 1.10000
  no damping: 1.00000, 3.42124, 3.42103
steps to reduce the error by 1e6:
  ln(1e6)/(-ln r) 21.75
  (kappa/2) ln(1e6) 22.48
  counted, two extreme modes, optimal alpha 22
  counted, uniform start, optimal alpha 22
  counted, uniform start, half optimal 51
  counted, uniform start, safe choice 101
largest one-step factor, Euclidean norm 0.88309
singular-value ratio of eps 3.73242
OK
```
